# Donor–metal–donor angles between the ligands of a D2d bis-chelate: verification in Python

```python
"""Result under test: in a D2d bis-chelate M(D-D)2 with bite angle beta, all
four donor-metal-donor angles theta between different ligands obey
    cos(theta) = -cos(beta/2)**2,   so beta = 90 deg gives theta = 120 deg.
The metal is at the origin and the S4 axis is z. Ligand A has its bisector
along +z, ligand B along -z. phi is the dihedral angle between ligand planes,
delta a rigid tilt of ligand B, d the metal-donor bond length.
Angles are measured from distances between atoms, not from the formulas.
"""
import numpy as np
import sympy as sp
from scipy.spatial.transform import Rotation

S4 = np.array([[0.0, -1.0, 0.0], [1.0, 0.0, 0.0], [0.0, 0.0, -1.0]])
MIRROR = np.diag([1.0, -1.0, 1.0])


def ligand_a(bite, d=1.0):
    """Two donors in the xz plane, symmetric about +z."""
    h = np.radians(bite) / 2
    return d * np.array([[np.sin(h), 0, np.cos(h)],
                         [-np.sin(h), 0, np.cos(h)]])


def angle(p, q):
    """Angle p-M-q in degrees from the three side lengths."""
    rp, rq, pq = np.linalg.norm(p), np.linalg.norm(q), np.linalg.norm(p - q)
    cosine = (rp**2 + rq**2 - pq**2) / (2 * rp * rq)
    return np.degrees(np.arccos(np.clip(cosine, -1, 1)))


def cross_angles(A, B):
    return np.sort([angle(p, q) for p in A for q in B])


def plane_angle(A, B):
    """Acute angle between the two M-D-D planes, in degrees."""
    n1, n2 = np.cross(*A), np.cross(*B)
    cosine = abs(n1 @ n2) / (np.linalg.norm(n1) * np.linalg.norm(n2))
    return np.degrees(np.arccos(np.clip(cosine, 0, 1)))


def theta_formula(bite):
    return np.degrees(np.arccos(-np.cos(np.radians(bite) / 2)**2))


# The example: ligand B is the S4 image of ligand A
d, beta = 0.20, 90.0
A = ligand_a(beta, d)
B = A @ S4.T
theta = cross_angles(A, B)
bite_a, bite_b = angle(*A), angle(*B)
assert np.allclose([bite_a, bite_b], 90, atol=1e-9)
assert abs(plane_angle(A, B) - 90) < 1e-9
assert np.allclose(theta, 120, atol=1e-9)

# The donor set has the full D2d group, of order 8
group = [np.eye(3)]
for g in group:                       # the list grows until it is closed
    for generator in (S4, MIRROR):
        new = generator @ g
        if not any(np.allclose(new, old) for old in group):
            group.append(new)
assert len(group) == 8
donors = np.vstack([A, B])
for g in group:
    for image in donors @ g.T:
        assert np.min(np.linalg.norm(donors - image, axis=1)) < 1e-12

# S4 leaves no nonzero vector fixed, and the bond vectors sum to zero
assert abs(np.linalg.det(S4 - np.eye(3))) > 0.5
vector_sum = np.linalg.norm(donors.sum(axis=0))
assert vector_sum < 1e-12

# Exact symbolic value of all four cosines at a 90 degree bite
r = 1 / sp.sqrt(2)
exact_S4 = sp.Matrix([[0, -1, 0], [1, 0, 0], [0, 0, -1]])
exact_A = [sp.Matrix([r, 0, r]), sp.Matrix([-r, 0, r])]
exact_cos = {sp.simplify(p.dot(exact_S4 * q)) for p in exact_A for q in exact_A}
assert exact_cos == {sp.Rational(-1, 2)}

# General bite angle, including the regular tetrahedron
for bite in (60, 75, 95, 110, 140):
    L = ligand_a(bite)
    assert np.allclose(cross_angles(L, L @ S4.T), theta_formula(bite), atol=1e-9)
tetra = np.degrees(np.arccos(-1 / 3))
L = ligand_a(tetra)
theta_tetra = cross_angles(L, L @ S4.T)
assert np.allclose(theta_tetra, tetra, atol=1e-9)

# Donor-donor distances
inner = np.linalg.norm(A[0] - A[1])
outer = np.array([np.linalg.norm(p - q) for p in A for q in B])
assert abs(inner - np.sqrt(2) * d) < 1e-12
assert np.allclose(outer, np.sqrt(3) * d, atol=1e-12)

# Unequal bond lengths leave the angles unchanged
stretched = B * np.array([[1.1], [0.9]])
assert np.allclose(cross_angles(A, stretched), 120, atol=1e-9)

# Slope of theta with the bite angle, by central difference
step = 1e-3
up, down = ligand_a(beta + step), ligand_a(beta - step)
slope = (cross_angles(up, up @ S4.T)[0]
         - cross_angles(down, down @ S4.T)[0]) / (2 * step)
assert abs(slope + 1 / np.sqrt(3)) < 1e-6


def twisted(bite, phi):
    """Cross angles when the ligand planes make the dihedral angle phi."""
    first = ligand_a(bite)
    second = first * np.array([1, 1, -1])
    second = Rotation.from_euler("z", phi, degrees=True).apply(second)
    return cross_angles(first, second)


for bite, phi in ((90, 80), (90, 45), (75, 60), (90, 0)):
    h, f = np.radians(bite) / 2, np.radians(phi)
    pair = [-np.cos(h)**2 + sign * np.sin(h)**2 * np.cos(f) for sign in (1, -1)]
    expected = np.degrees(np.arccos(np.clip(pair, -1, 1)))
    # arccos is ill-conditioned near 180 degrees, hence the looser tolerance
    assert np.allclose(twisted(bite, phi), np.repeat(expected, 2), atol=1e-5)
square = twisted(90, 0)
assert np.allclose(square, [90, 90, 180, 180], atol=1e-5)

# Tilts that keep perpendicular planes and 90 degree bites but break D2d
delta = 5.0
t = np.radians(delta)
tilt_expected = np.degrees(np.arccos([-(np.cos(t) - np.sin(t)) / 2,
                                      -(np.cos(t) + np.sin(t)) / 2]))
tilts = {}
for axis in ("x", "y"):
    moved = Rotation.from_euler(axis, delta, degrees=True).apply(B)
    assert abs(plane_angle(A, moved) - 90) < 1e-9
    assert abs(angle(*moved) - 90) < 1e-9
    tilts[axis] = cross_angles(A, moved)
    assert np.allclose(tilts[axis], np.repeat(tilt_expected, 2), atol=1e-9)
    assert np.ptp(tilts[axis]) > 1

# Both ligands on the same side: perpendicular planes, but not D2d
same_side = cross_angles(A, B * np.array([1, 1, -1]))
assert np.allclose(same_side, 60, atol=1e-9)

# Sizes of the neglected distortions, one at a time
wide_bite, phi_example = 95.0, 80.0
L = ligand_a(wide_bite)
theta_wide = cross_angles(L, L @ S4.T)
theta_twist = twisted(beta, phi_example)

print(f"Bond length d: {d:.2f} nm")
print(f"Bite angle set: {beta:.1f} deg")
for name, p in zip(("A1", "A2", "B1", "B2"), donors):
    p = np.where(np.abs(p) < 1e-12, 0.0, p)
    print(f"Donor {name} (x, y, z): {p[0]:.4f}, {p[1]:.4f}, {p[2]:.4f} nm")
print(f"Angle between ligand planes: {plane_angle(A, B):.2f} deg")
print(f"Bite angles measured, A and B: {bite_a:.2f}, {bite_b:.2f} deg")
for i, p in enumerate(A, 1):
    for j, q in enumerate(B, 1):
        print(f"Angle A{i}-M-B{j}: {angle(p, q):.2f} deg")
print(f"Exact cosine of all four (no unit): {exact_cos.pop()}")
print(f"Order of the symmetry group (no unit): {len(group)}")
print(f"Donor-donor distance within a ligand: {inner:.4f} nm")
print(f"Donor-donor distance between ligands: {outer[0]:.4f} nm")
print(f"Regular tetrahedron, bite: {tetra:.2f} deg")
print(f"Regular tetrahedron, theta: {theta_tetra[0]:.2f} deg")
print(f"Slope dtheta/dbeta at 90 deg (deg per deg): {slope:.4f}")
print(f"Wider bite, beta: {wide_bite:.1f} deg")
print(f"Wider bite, all four theta: {theta_wide[0]:.2f} deg")
print(f"Wider bite, shift from 120: {theta_wide[0] - 120:.2f} deg")
print(f"Twisted planes, dihedral phi: {phi_example:.1f} deg")
print(f"Twisted planes, theta (two of each): "
      f"{theta_twist[0]:.2f}, {theta_twist[-1]:.2f} deg")
print(f"Tilted ligand, delta: {delta:.1f} deg")
for axis, label in (("x", "in its own plane"), ("y", "out of its own plane")):
    print(f"Tilt {label}, theta (two of each): "
          f"{tilts[axis][0]:.2f}, {tilts[axis][-1]:.2f} deg")
print(f"Coplanar ligands, theta (two of each): "
      f"{square[0]:.2f}, {square[-1]:.2f} deg")
print(f"Both ligands on one side, all four theta: {same_side[0]:.2f} deg")
print("verified")
```

Printed output:

```
Bond length d: 0.20 nm
Bite angle set: 90.0 deg
Donor A1 (x, y, z): 0.1414, 0.0000, 0.1414 nm
Donor A2 (x, y, z): -0.1414, 0.0000, 0.1414 nm
Donor B1 (x, y, z): 0.0000, 0.1414, -0.1414 nm
Donor B2 (x, y, z): 0.0000, -0.1414, -0.1414 nm
Angle between ligand planes: 90.00 deg
Bite angles measured, A and B: 90.00, 90.00 deg
Angle A1-M-B1: 120.00 deg
Angle A1-M-B2: 120.00 deg
Angle A2-M-B1: 120.00 deg
Angle A2-M-B2: 120.00 deg
Exact cosine of all four (no unit): -1/2
Order of the symmetry group (no unit): 8
Donor-donor distance within a ligand: 0.2828 nm
Donor-donor distance between ligands: 0.3464 nm
Regular tetrahedron, bite: 109.47 deg
Regular tetrahedron, theta: 109.47 deg
Slope dtheta/dbeta at 90 deg (deg per deg): -0.5774
Wider bite, beta: 95.0 deg
Wider bite, all four theta: 117.16 deg
Wider bite, shift from 120: -2.84 deg
Twisted planes, dihedral phi: 80.0 deg
Twisted planes, theta (two of each): 114.40, 125.93 deg
Tilted ligand, delta: 5.0 deg
Tilt in its own plane, theta (two of each): 117.03, 122.80 deg
Tilt out of its own plane, theta (two of each): 117.03, 122.80 deg
Coplanar ligands, theta (two of each): 90.00, 180.00 deg
Both ligands on one side, all four theta: 60.00 deg
verified
```
